# Initial transient of solute incorporation at constant regrowth speed

A flat solid–melt interface starts to move at time $t=0$ and then advances at constant speed $V$ into a melt of uniform solute concentration $C_0$. The solid that forms first takes up the concentration $kC_0$. Later solid takes up more, because the rejected solute piles up in front of the interface. This page derives the concentration frozen into the solid as a function of the regrown distance $x$, by two different methods.

**Result.** With $X=Vx/D$ and $0<k<1$,

$$\frac{C_S}{C_0}=\frac12\left\{1+\operatorname{erf}\frac{\sqrt X}{2}+(2k-1)\,e^{-k(1-k)X}\operatorname{erfc}\!\left[\left(k-\tfrac12\right)\sqrt X\right]\right\}.$$

## 1. Model and conventions

The premises are:

- The interface is planar, and its speed $V$ is constant from $t=0$ on.
- Solute moves in the melt by diffusion with constant $D$. The melt is at rest, and melt and solid have equal density.
- Solute does not diffuse in the solid, so the concentration taken up at the interface stays where it is.
- The partition coefficient $k=C_S/C_L$ is constant. Here $C_S$ and $C_L$ are the concentrations on the solid and melt sides of the interface. The value of $k$ is the one that holds at the speed $V$; it need not be the equilibrium value.
- The melt fills a half-space and has concentration $C_0$ at $t=0$.

Let $z$ be the distance into the melt, measured from the moving interface. In this frame the melt flows towards the interface at speed $V$, and the diffusion equation reads

$$\frac{\partial C}{\partial t}=D\frac{\partial^2C}{\partial z^2}+V\frac{\partial C}{\partial z},\qquad z>0 .$$

In a time $dt$ the interface converts a layer of thickness $V\,dt$ from concentration $C_L$ to $C_S$. The difference must diffuse away into the melt:

$$V(C_L-C_S)=-D\left.\frac{\partial C}{\partial z}\right|_{z=0}.$$

Now measure lengths in units of $D/V$ and times in units of $D/V^2$:

$$u=\frac{C}{C_0},\qquad \zeta=\frac{Vz}{D},\qquad X=\frac{V^2t}{D}.$$

The solid at position $x$ forms at $t=x/V$. The scaled time is therefore also the scaled regrown distance, $X=Vx/D$, and one symbol serves for both. With $C_S=kC_L$ the problem becomes

$$u_X=u_{\zeta\zeta}+u_\zeta, \tag{1}$$

$$u_\zeta+(1-k)u=0\quad\text{at }\zeta=0, \tag{2}$$

$$u(\zeta,0)=1,\qquad u\to1\text{ for }\zeta\to\infty. \tag{3}$$

Subscripts $\zeta$ and $X$ denote derivatives. The quantity sought is

$$f(X)=\frac{C_S}{C_0}=k\,u(0,X).$$

Two abbreviations are used throughout:

$$b=k-\tfrac12,\qquad \kappa=k(1-k),\qquad\text{so that}\qquad \kappa+b^2=\tfrac14. \tag{4}$$

## 2. First derivation: Laplace transform in time

**Transformed problem.** Let $w=u-1$ be the excess concentration. It starts from zero, obeys (1), and condition (2) turns into

$$w_\zeta+(1-k)w=-(1-k)\quad\text{at }\zeta=0.$$

Define $\bar w(\zeta,s)=\int_0^\infty e^{-sX}w\,dX$ for $s>0$. Since $w(\zeta,0)=0$, equation (1) gives

$$\bar w_{\zeta\zeta}+\bar w_\zeta=s\bar w .$$

The trial solution $e^{-m\zeta}$ requires $m^2-m=s$, so $m=\tfrac12\pm\sqrt{s+\tfrac14}$. The lower sign makes $m$ negative and the solution grow with $\zeta$, so it is dropped. With $q=\sqrt{s+\tfrac14}$,

$$\bar w=A\,e^{-(1/2+q)\zeta}.$$

The transformed interface condition is $-(\tfrac12+q)A+(1-k)A=-(1-k)/s$. Hence

$$A=\bar w(0,s)=\frac{1-k}{s\,(q+b)}. \tag{5}$$

For $s>0$ we have $q>\tfrac12$ and therefore $q+b>k>0$, so the denominator has no zero there.

**Partial fractions.** From $q^2=s+\tfrac14$ follows $s=(q-\tfrac12)(q+\tfrac12)$. The three roots $\tfrac12$, $-\tfrac12$ and $-b$ are distinct for $0<k<1$, and

$$\frac{1}{(q-\frac12)(q+\frac12)(q+b)}=\frac{1}{k}\,\frac1{q-\frac12}+\frac1{1-k}\,\frac1{q+\frac12}-\frac1{k(1-k)}\,\frac1{q+b}. \tag{6}$$

The three coefficients add up to zero, since $\frac1k+\frac1{1-k}=\frac1{k(1-k)}$.

**Inverse of one term.** Each term has the form $1/(q+a)$ with real $a$. Consider

$$F(X)=e^{a^2X}\operatorname{erfc}(a\sqrt X).$$

Differentiation gives

$$F'=a^2F-\frac{a}{\sqrt{\pi X}},\qquad F(0)=1 .$$

Take the Laplace transform with variable $p>a^2$, and use that $1/\sqrt{\pi X}$ has the transform $1/\sqrt p$:

$$p\bar F-1=a^2\bar F-\frac a{\sqrt p}\quad\Rightarrow\quad \bar F=\frac{1}{\sqrt p\,(\sqrt p+a)} .$$

It follows that

$$\frac1{\sqrt p}-a\bar F=\frac1{\sqrt p+a}.$$

So $1/(\sqrt p+a)$ is the transform of $1/\sqrt{\pi X}-aF(X)$. In our case $p=s+\tfrac14$, and this shift of the variable multiplies the function of $X$ by $e^{-X/4}$. The values of $a$ are $-\tfrac12$, $\tfrac12$ and $b$. None exceeds $\tfrac12$ in magnitude, so $p>a^2$ holds for every $s>0$.

**Assembly.** The terms $1/\sqrt{\pi X}$ cancel because the coefficients in (6) add up to zero. What remains is

$$\frac{w(0,X)}{1-k}=\frac1{2k}\operatorname{erfc}\!\left(-\frac{\sqrt X}2\right)-\frac1{2(1-k)}\operatorname{erfc}\frac{\sqrt X}2+\frac{b}{k(1-k)}e^{(b^2-1/4)X}\operatorname{erfc}(b\sqrt X).$$

By (4) the exponent is $-\kappa X$. Write $E=\operatorname{erf}(\sqrt X/2)$, so that the first two error functions are $1+E$ and $1-E$. Then

$$f=k\,[1+w(0,X)]=k+\frac{1-k}2(1+E)-\frac k2(1-E)+b\,e^{-\kappa X}\operatorname{erfc}(b\sqrt X).$$

The constants add up to $k+\frac{1-k}{2}-\frac k2=\frac12$. The factor of $E$ is $\frac{1-k}2+\frac k2=\frac12$. Therefore

$$f(X)=\frac{1+E}{2}+b\,e^{-\kappa X}\operatorname{erfc}(b\sqrt X), \tag{7}$$

which is the stated result, since $b=\frac12(2k-1)$.

## 3. Second derivation: a rate equation for the interface

This route stays in real space and time. The idea is to replace $u$ by the combination that vanishes at the interface.

**A field with a simple boundary value.** Define

$$G=u_\zeta+(1-k)u .$$

Equation (1) has constant coefficients, so $G$ obeys it too:

$$G_X=G_{\zeta\zeta}+G_\zeta .$$

Condition (2) says $G(0,X)=0$. The uniform start gives $G(\zeta,0)=1-k$ for $\zeta>0$. The mixed condition on $u$ has become a zero boundary value for $G$.

**From the field back to the interface.** Direct expansion shows

$$u_{\zeta\zeta}+u_\zeta=G_\zeta+kG-k(1-k)u .$$

The left side is $u_X$. At $\zeta=0$ the term $kG$ vanishes, which leaves an ordinary differential equation for the interface concentration:

$$\frac{d}{dX}u(0,X)=G_\zeta(0,X)-\kappa\,u(0,X). \tag{8}$$

The rate $\kappa=k(1-k)$ of the final exponential is visible here before anything has been solved.

**Slope of $G$ at the interface.** Set

$$G=(1-k)\,e^{-\zeta/2-X/4}\,Q(\zeta,X).$$

Insertion removes the drift term and leaves the plain heat equation

$$Q_X=Q_{\zeta\zeta},\qquad Q(0,X)=0,\qquad Q(\zeta,0)=e^{\zeta/2}.$$

With the heat kernel $\Phi(y)=e^{-y^2/4X}/\sqrt{4\pi X}$ and an image source of opposite sign at $-y$,

$$Q(\zeta,X)=\int_0^\infty\left[\Phi(\zeta-y)-\Phi(\zeta+y)\right]e^{y/2}\,dy .$$

The derivative at $\zeta=0$ is

$$Q_\zeta(0,X)=\int_0^\infty\frac yX\,\Phi(y)\,e^{y/2}\,dy=-2\int_0^\infty \Phi'(y)\,e^{y/2}\,dy .$$

Integrate by parts:

$$Q_\zeta(0,X)=2\Phi(0)+\int_0^\infty \Phi(y)\,e^{y/2}\,dy .$$

The first term is $1/\sqrt{\pi X}$. In the second, complete the square, $-\frac{y^2}{4X}+\frac y2=-\frac{(y-X)^2}{4X}+\frac X4$. The integral is then $\frac12e^{X/4}(1+E)$.

Since $Q(0,X)=0$, the slope of $G$ is $G_\zeta(0,X)=(1-k)e^{-X/4}Q_\zeta(0,X)$. Thus

$$G_\zeta(0,X)=(1-k)\,g(X),\qquad g(X)=\frac{e^{-X/4}}{\sqrt{\pi X}}+\frac{1+E}2 .$$

**Rate equation for the solid.** Multiply (8) by $k$ and insert this slope:

$$f'=\kappa\,(g-f),\qquad f(0)=k. \tag{9}$$

The function $g$ does not contain $k$. It drives the solid concentration, which follows with the rate $\kappa$. The singularity of $g$ at $X=0$ is integrable, so $f$ is continuous there.

**Integration.** The solution of (9) is

$$f=e^{-\kappa X}\left[k+\kappa\int_0^Xe^{\kappa\sigma}g(\sigma)\,d\sigma\right].$$

For the error-function part of $g$, integrate by parts with

$$\frac{d}{d\sigma}\operatorname{erf}\frac{\sqrt\sigma}2=\frac{e^{-\sigma/4}}{2\sqrt{\pi\sigma}} .$$

This gives

$$\kappa\int_0^Xe^{\kappa\sigma}\,\frac{1+\operatorname{erf}(\sqrt\sigma/2)}2\,d\sigma=e^{\kappa X}\frac{1+E}2-\frac12-\frac14\int_0^X\frac{e^{(\kappa-1/4)\sigma}}{\sqrt{\pi\sigma}}\,d\sigma .$$

The other part of $g$ contributes the same last integral with the factor $+\kappa$. The joint factor is $\kappa-\frac14=-b^2$, and the exponent is $-b^2\sigma$. With $\sigma=y^2$,

$$b^2\int_0^X\frac{e^{-b^2\sigma}}{\sqrt{\pi\sigma}}\,d\sigma=b\,\operatorname{erf}(b\sqrt X).$$

This also holds for $b=0$, where both sides vanish. Collecting the terms,

$$f=\frac{1+E}2+e^{-\kappa X}\left[k-\frac12-b\,\operatorname{erf}(b\sqrt X)\right].$$

Since $k-\frac12=b$, the bracket is $b\operatorname{erfc}(b\sqrt X)$, and (7) is recovered.

## 4. What the formula says

**The concentration rises steadily.** Differentiating (7) and using (4) gives

$$f'=\kappa\,e^{-X/4}\left[\frac1{\sqrt{\pi X}}-b\,e^{b^2X}\operatorname{erfc}(b\sqrt X)\right].$$

For $b\le0$ the bracket is positive term by term. For $b>0$ use, with $y=b\sqrt X$,

$$\operatorname{erfc}y=\frac2{\sqrt\pi}\int_y^\infty e^{-r^2}dr<\frac2{\sqrt\pi}\int_y^\infty\frac ry\,e^{-r^2}dr=\frac{e^{-y^2}}{y\sqrt\pi}.$$

The subtracted term is then smaller than $1/\sqrt{\pi X}$, and the bracket is again positive. So $f$ rises from $f(0)=k$ to its limit $1$. For small $X$ the first term dominates, and integration gives the start $f\simeq k+2\kappa\sqrt{X/\pi}$.

**The missing solute sits in the melt.** Integrate (1) over the melt and use (2):

$$\frac{d}{dX}\int_0^\infty w\,d\zeta=-w_\zeta(0,X)-w(0,X)=1-k\,u(0,X)=1-f .$$

At every moment, the solute that the solid lacks relative to $C_0$ is the excess stored ahead of the interface.

**A length for the transient.** By (5) the transform of $1-f$ is

$$\frac{1-k}s\left(1-\frac k{q+b}\right)=\frac{1-k}{s}\,\frac{q-\frac12}{q+b}=\frac{1-k}{(q+\frac12)(q+b)} .$$

For $s\to0$ we have $q\to\frac12$ and $q+b\to k$, so

$$\int_0^\infty(1-f)\,dX=\frac{1-k}k. \tag{10}$$

Divide by the initial deficit $1-k$ and return to ordinary units. The transient has the equivalent length

$$\ell=\frac{D}{kV}:$$

a layer of thickness $\ell$ with the concentration $kC_0$ throughout would lack the same amount of solute. This holds for every $k$ between 0 and 1.

**Small $k$.** Hold $\xi=kX=x/\ell$ fixed and let $k\to0$. In (7) $E\to1$, $\kappa X\to\xi$ and $\operatorname{erfc}(b\sqrt X)\to2$. The result is

$$f\to1-e^{-x/\ell}.$$

In this limit $\ell$ is also the decay length of the deficit.

**Late stage for $k<\frac12$.** Here $b<0$, and $\operatorname{erfc}(b\sqrt X)=2-\operatorname{erfc}(|b|\sqrt X)$. The leading term at large $X$ is

$$1-f\simeq(1-2k)\,e^{-k(1-k)X}. \tag{11}$$

The terms left out decay at least as fast as $e^{-X/4}$, and $k(1-k)<\frac14$ for $k\neq\frac12$.

## 5. Worked case: Sn in regrowing Ge

Take a model of a Ge melt with dilute Sn that regrows at 1 m/s. The starting concentration is 10²⁰ cm⁻³. The diffusivity in the melt, 10⁻⁸ m²/s, and the partition coefficient at this speed, 0.1, are assumed parameters. All numbers below belong to this model.

The unit of length is $D/V=$ 10 nm, and the equivalent length of the transient is $\ell=$ 100 nm. The table compares the full formula (7) with the late-stage form (11). The last column is the melt concentration at the interface, $C_L/C_0=f/k$.

| $x$ (nm) | $X$ | $C_S/C_0$, full | $C_S/C_0$, late-stage form | $C_L/C_0$ |
|---|---|---|---|---|
| 10 | 1 | 0.238 | 0.269 | 2.38 |
| 50 | 5 | 0.485 | 0.490 | 4.85 |
| 100 | 10 | 0.674 | 0.675 | 6.74 |
| 200 | 20 | 0.868 | 0.868 | 8.68 |
| 400 | 40 | 0.978 | 0.978 | 9.78 |

The solid reaches the fraction 0.9 of $C_0$ at $x=$ 231 nm, which is 231 ns after the start of regrowth. Over the whole transient the solid lacks, by (10),

$$N=C_0\,\frac{(1-k)D}{kV},$$

which is 9.00 × 10¹⁴ cm⁻² in this model. The same number of solute atoms per area is carried along in the melt ahead of the interface.

To adapt the case to another speed, first choose the $k$ that belongs to that speed. Then recompute $D/V$ and $\ell$. If $k$ stayed fixed, doubling $V$ would halve every length in the profile, because $x$ enters through $Vx/D$.

## 6. What each route assumes

Both routes use all premises of section 1. They differ in where these premises enter and in the mathematical conditions they add.

**Laplace route**

- The excess $w$ is bounded at each $\zeta$, so its transform exists for every $s>0$.
- The melt is semi-infinite. This is what removes the growing solution $e^{-m\zeta}$ with $m<0$.
- $V$, $D$ and $k$ are constant in time. If $k$ varied, the interface condition would contain the product $k(X)\,w(0,X)$, whose transform is not $k$ times $\bar w$.
- The melt is uniform at the start. Otherwise the transformed equation gains the source term $-w(\zeta,0)$.

**Rate-equation route**

- Both $u$ and $u_\zeta$ are bounded, so $G$ is the bounded solution selected by its initial and boundary values.
- For $X>0$ the field is smooth up to the interface, so equation (1) may be evaluated at $\zeta=0$. At the start $u(0,X)$ is continuous, which supplies $f(0)=k$.
- The melt is semi-infinite. This enters through the single image source.
- $k$ is constant in time. If it varied, the equation for $G$ would gain the term $-k'(X)\,u$ and would no longer close.
- The melt is uniform at the start. A start profile $u_0(\zeta)$ would change the initial value to $G(\zeta,0)=u_0'+(1-k)u_0$, and with it the driving function $g$.

The first route needs an inverse transform but no heat kernel. The second needs the heat kernel but no transform. They share the model (1)–(3), so their agreement checks the mathematics and leaves the physical premises untested.